# Delayed-acceptance Monte Carlo: exact sampling and efficiency versus surrogate error: test program

```python
"""Delayed-acceptance Monte Carlo: exact target and efficiency.

Result under test: screen a proposal with surrogate energy U, then accept with
min(1, exp(-D)), D = change of (E-U)/kT. The chain samples exp(-E/kT).
For Gaussian D of standard deviation s, stage-2 acceptance is erfc(s/sqrt(8)).
For independent surrogate draws with Gaussian (E-U)/kT of standard deviation
sigma, acceptance is erfc(sigma/2), and the autocorrelation time of an
observable independent of E-U is the target average of 2/a-1, where a is the
acceptance probability from the current state.
Energies are in meV; tau = 1 + 2*sum of autocorrelations, in steps.
The alloy's printed tau and gain G are for the observable E; for other
observables G can fall below 1.
"""
from itertools import combinations
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.special import erfc, ndtr

temperature = 1000.0
kT = constants.k * temperature / constants.e * 1000.0
sites = 12
coupling = 60.0
cost_ratio = 0.01


def boltzmann(energy):
    weight = np.exp(-(energy - energy.min()) / kT)
    return weight / weight.sum()


def acceptance(energy):
    change = (energy[None, :] - energy[:, None]) / kT
    return np.exp(-np.maximum(0.0, change))


def complete(moves):
    """Put all rejected probability on the diagonal."""
    kernel = moves.copy()
    np.fill_diagonal(kernel, 0.0)
    np.fill_diagonal(kernel, 1.0 - kernel.sum(axis=1))
    return kernel


def stationary(kernel):
    matrix = (np.eye(len(kernel)) - kernel).T.copy()
    matrix[-1] = 1.0
    rhs = np.zeros(len(kernel))
    rhs[-1] = 1.0
    return np.linalg.solve(matrix, rhs)


def response(kernel, prob, observable):
    """Solve (I - kernel) g = observable - mean, with mean of g zero."""
    centred = observable - prob @ observable
    matrix = np.eye(len(prob)) - kernel + prob[None, :]
    return np.linalg.solve(matrix, centred)


def correlation_time(kernel, prob, observable):
    centred = observable - prob @ observable
    solution = response(kernel, prob, observable)
    return 2 * (prob @ (centred * solution)) / (prob @ centred**2) - 1


def distance(p1, p2):
    return 0.5 * np.abs(p1 - p2).sum()


# Enumerate the alloy and all swaps of unlike atoms.
spins = -np.ones((924, sites))
for row, occupied in enumerate(combinations(range(sites), sites // 2)):
    spins[row, list(occupied)] = 1.0
swap = np.isclose(spins @ spins.T, sites - 4)
assert np.all(swap.sum(axis=1) == 36)
proposal = swap / 36.0

rng = np.random.default_rng(7)
pair = np.triu(rng.normal(size=(sites, sites)), 1)
pair /= np.sqrt((pair**2).sum() / (sites * (sites - 1) / 2))
unit_residual = np.sum((spins @ pair) * spins, axis=1)
surrogate = coupling * np.sum(spins * np.roll(spins, -1, axis=1), axis=1)
surrogate_acc = acceptance(surrogate)
surrogate_prob = boltzmann(surrogate)

print(f"Temperature {temperature:.0f} K, kT = {kT:.3f} meV")
print(f"Chain: {sites} sites, {len(spins)} configurations, 36 swaps each")
print(f"Surrogate coupling {coupling:.0f} meV, cost ratio r = {cost_ratio}")

saved = None
for strength in (1.0, 3.0, 5.0, 10.0, 20.0):
    residual = strength * unit_residual
    energy = surrogate + residual
    target = boltzmann(energy)
    residual_acc = acceptance(residual)
    direct = complete(proposal * acceptance(energy))
    delayed = complete(proposal * surrogate_acc * residual_acc)
    assert np.max(np.abs(stationary(delayed) - target)) < 1e-10

    flux = target[:, None] * proposal * surrogate_acc
    pass_one = flux.sum()
    flux_prob = flux / pass_one
    change = (residual[None, :] - residual[:, None]) / kT
    pass_two = np.sum(flux_prob * residual_acc)
    mean = np.sum(flux_prob * change)
    spread = np.sqrt(np.sum(flux_prob * (change - mean)**2))
    assert abs(np.sum(flux_prob * np.exp(-change)) - 1) < 1e-10
    negative = flux_prob[change < 0].sum()
    tied = flux_prob[change == 0].sum()
    assert abs(pass_two - 2 * negative - tied) < 1e-10
    gaussian = erfc(spread / np.sqrt(8))

    direct_acc = np.sum(target[:, None] * proposal * acceptance(energy))
    tau_direct = correlation_time(direct, target, energy)
    tau_delayed = correlation_time(delayed, target, energy)
    bound = np.max(np.abs(change[swap]))
    slowdown = (tau_delayed + 1) / (tau_direct + 1)
    assert 1 - 1e-9 <= slowdown <= np.exp(bound) + 1e-9

    # Weight each move by its effect on the slow response of the energy.
    slow = response(direct, target, energy)
    weights = target[:, None] * (slow[None, :] - slow[:, None])**2
    weighted = np.sum(weights * delayed) / np.sum(weights * direct)
    assert 1 / slowdown <= weighted + 1e-9
    plain = pass_one * pass_two / direct_acc
    # Gaussian closure and near-equality of the bound need modest s.
    if spread < 1.2:
        assert abs(pass_two - gaussian) < 0.10
        assert abs(1 / slowdown - weighted) < 0.10
    gain = tau_direct / (tau_delayed * (cost_ratio + pass_one))

    print(f"Residual coupling rms {strength:.0f} meV:")
    print(f"  s = {spread:.4f}, mean D = {mean:.4f}, "
          f"s^2/2 = {spread**2 / 2:.4f}, max|D| = {bound:.3f}")
    print(f"  alpha1 = {pass_one:.4f}, A2 = {pass_two:.4f}, "
          f"Gaussian A2 = {gaussian:.4f}, direct acc. = {direct_acc:.4f}")
    print(f"  tau direct = {tau_direct:.3f}, delayed = {tau_delayed:.3f} "
          f"steps; gain G = {gain:.3f}")
    print(f"  (tau_M+1)/(tau_DA+1) = {1 / slowdown:.4f}, weighted bound "
          f"{weighted:.4f}, plain acceptance ratio {plain:.4f}")
    if strength == 10.0:
        saved = (residual, energy, target, residual_acc,
                 pass_one, delayed)

residual, energy, target, residual_acc, pass_one, delayed = saved

# Correct a block of surrogate moves as one proposal.
surrogate_kernel = complete(proposal * surrogate_acc)
block_length = 8
block = np.linalg.matrix_power(surrogate_kernel, block_length)
corrected_block = complete(block * residual_acc)
block_error = distance(stationary(corrected_block), target)
assert block_error < 1e-9

# Using the full energy ratio in stage 2 counts the surrogate twice.
wrong = stationary(complete(proposal * surrogate_acc * acceptance(energy)))
product = target * surrogate_prob
product /= product.sum()
assert distance(wrong, product) < 1e-9
assert distance(wrong, target) > 0.05
print("Distribution errors at 10 meV (total variation distance):")
print(f"  surrogate alone {distance(surrogate_prob, target):.4f}, "
      f"wrong stage-2 ratio {distance(wrong, target):.4f}")
print(f"  corrected block of {block_length} steps {block_error:.1e}")

# Run the algorithm itself, evaluating E only after stage 1 passes.
steps, burn = 1000000, 2000
neighbours = np.nonzero(swap)[1].reshape(len(spins), 36).tolist()
choices = rng.integers(36, size=steps + burn).tolist()
uniform_one = rng.random(steps + burn).tolist()
uniform_two = rng.random(steps + burn).tolist()
cheap = surrogate.tolist()
expensive = energy.tolist()
state, calls = 0, 0
current_energy = expensive[state]
visited = np.empty(steps, dtype=int)
for step in range(steps + burn):
    trial = neighbours[state][choices[step]]
    cheap_change = cheap[trial] - cheap[state]
    if uniform_one[step] < np.exp(-max(0.0, cheap_change) / kT):
        trial_energy = expensive[trial]
        calls += step >= burn
        correction = trial_energy - current_energy - cheap_change
        if uniform_two[step] < np.exp(-max(0.0, correction) / kT):
            state, current_energy = trial, trial_energy
    if step >= burn:
        visited[step - burn] = state
assert abs(calls / steps - pass_one) < 0.01
print(f"Simulation at 10 meV: {steps} steps, {calls} expensive calls")
for name, observable in (("E", energy), ("R = E-U", residual)):
    exact_mean = target @ observable
    variance = target @ (observable - exact_mean)**2
    tau = correlation_time(delayed, target, observable)
    standard_error = np.sqrt(variance * tau / steps)
    sampled_mean = observable[visited].mean()
    surrogate_mean = surrogate_prob @ observable
    assert abs(sampled_mean - exact_mean) < 4 * standard_error
    if observable is residual:
        # The surrogate can only overestimate the mean residual.
        assert surrogate_mean - exact_mean > 5 * standard_error
    print(f"  mean {name}: run {sampled_mean:.2f}, enumeration "
          f"{exact_mean:.2f}, standard error {standard_error:.2f}, "
          f"surrogate weights {surrogate_mean:.2f} meV")


def state_acceptance(value, sigma):
    """Acceptance from (E-U)/kT = value for an independent proposal."""
    return (ndtr(value / sigma) + np.exp(value + sigma**2 / 2)
            * ndtr(-(value + sigma**2) / sigma))


def independent_tau(sigma):
    def integrand(z):
        value = -sigma**2 + sigma * z
        density = np.exp(-z*z / 2) / np.sqrt(2 * np.pi)
        return density * (2 / state_acceptance(value, sigma) - 1)
    return quad(integrand, -sigma - 9, 9, limit=200)[0]


print("Long-block limit, independent surrogate proposals:")
for sigma in (0.5, 1.0, 1.5):
    grid = np.linspace(-2 * sigma**2 - 7 * sigma, 7 * sigma, 300)
    weight = np.exp(-grid**2 / (2 * sigma**2))
    weight /= weight.sum()
    prob = weight * np.exp(-grid)
    prob /= prob.sum()
    accept = np.exp(np.minimum(0.0, grid[:, None] - grid[None, :]))
    moves = weight[None, :] * accept
    mean_acceptance = prob @ moves.sum(axis=1)
    kernel = complete(np.kron(np.full((2, 2), 0.5), moves))
    observable = np.repeat([1.0, -1.0], len(grid))
    tau_matrix = correlation_time(kernel, np.tile(prob / 2, 2), observable)
    tau_formula = independent_tau(sigma)
    # The finite grid carries a small quadrature error at the Metropolis kink.
    assert abs(mean_acceptance - erfc(sigma / 2)) < 0.005
    assert abs(tau_matrix / tau_formula - 1) < 0.01
    print(f"  sigma = {sigma:.1f}: acceptance {erfc(sigma / 2):.4f}, "
          f"tau formula {tau_formula:.4f}, matrix {tau_matrix:.4f} blocks")
limit_ratio = independent_tau(4.0) / (2 * np.exp(16.0))
assert abs(limit_ratio - 1) < 0.05
print(f"  tau/(2 exp(sigma^2)) at sigma = 4: {limit_ratio:.5f}")

site_error = 5.0
print(f"Independent Gaussian site errors, each of rms {site_error:.0f} meV:")
for atoms in (256, 1024):
    sigma = np.sqrt(atoms) * site_error / kT
    print(f"  N = {atoms}: sigma = {sigma:.4f}, "
          f"acceptance = {erfc(sigma / 2):.4f}, "
          f"tau = {independent_tau(sigma):.3f} blocks")

print("verified")
```

Output:

```
Temperature 1000 K, kT = 86.173 meV
Chain: 12 sites, 924 configurations, 36 swaps each
Surrogate coupling 60 meV, cost ratio r = 0.01
Residual coupling rms 1 meV:
  s = 0.0840, mean D = 0.0035, s^2/2 = 0.0035, max|D| = 0.379
  alpha1 = 0.2351, A2 = 0.9670, Gaussian A2 = 0.9665, direct acc. = 0.2294
  tau direct = 50.873, delayed = 52.835 steps; gain G = 3.929
  (tau_M+1)/(tau_DA+1) = 0.9635, weighted bound 0.9642, plain acceptance ratio 0.9906
Residual coupling rms 3 meV:
  s = 0.2544, mean D = 0.0323, s^2/2 = 0.0324, max|D| = 1.136
  alpha1 = 0.2416, A2 = 0.9001, Gaussian A2 = 0.8988, direct acc. = 0.2243
  tau direct = 48.462, delayed = 54.678 steps; gain G = 3.522
  (tau_M+1)/(tau_DA+1) = 0.8884, weighted bound 0.8947, plain acceptance ratio 0.9695
Residual coupling rms 5 meV:
  s = 0.4280, mean D = 0.0914, s^2/2 = 0.0916, max|D| = 1.894
  alpha1 = 0.2501, A2 = 0.8326, Gaussian A2 = 0.8305, direct acc. = 0.2203
  tau direct = 45.414, delayed = 56.011 steps; gain G = 3.118
  (tau_M+1)/(tau_DA+1) = 0.8141, weighted bound 0.8328, plain acceptance ratio 0.9450
Residual coupling rms 10 meV:
  s = 0.8713, mean D = 0.3780, s^2/2 = 0.3796, max|D| = 3.788
  alpha1 = 0.2792, A2 = 0.6670, Gaussian A2 = 0.6631, direct acc. = 0.2142
  tau direct = 36.789, delayed = 55.396 steps; gain G = 2.296
  (tau_M+1)/(tau_DA+1) = 0.6701, weighted bound 0.7462, plain acceptance ratio 0.8696
Residual coupling rms 20 meV:
  s = 1.7398, mean D = 1.5019, s^2/2 = 1.5134, max|D| = 7.576
  alpha1 = 0.3644, A2 = 0.3918, Gaussian A2 = 0.3844, direct acc. = 0.1958
  tau direct = 28.115, delayed = 40.379 steps; gain G = 1.860
  (tau_M+1)/(tau_DA+1) = 0.7036, weighted bound 0.7916, plain acceptance ratio 0.7290
Distribution errors at 10 meV (total variation distance):
  surrogate alone 0.2687, wrong stage-2 ratio 0.6539
  corrected block of 8 steps 3.8e-15
Simulation at 10 meV: 1000000 steps, 280563 expensive calls
  mean E: run -497.70, enumeration -498.67, standard error 1.11, surrogate weights -500.99 meV
  mean R = E-U: run -37.67, enumeration -37.07, standard error 0.41, surrogate weights 1.91 meV
Long-block limit, independent surrogate proposals:
  sigma = 0.5: acceptance 0.7237, tau formula 2.0242, matrix 2.0241 blocks
  sigma = 1.0: acceptance 0.4795, tau formula 5.4279, matrix 5.4275 blocks
  sigma = 1.5: acceptance 0.2888, tau formula 20.2686, matrix 20.2666 blocks
  tau/(2 exp(sigma^2)) at sigma = 4: 1.00160
Independent Gaussian site errors, each of rms 5 meV:
  N = 256: sigma = 0.9284, acceptance = 0.5115, tau = 4.626 blocks
  N = 1024: sigma = 1.8567, acceptance = 0.1892, tau = 66.764 blocks
verified
```
